# Examination question: weak-coupling correlation energy of the Hubbard dimer

## Question

Two electrons occupy two sites, with

$$H=T+U\hat W-\Delta v\,\hat\rho ,\qquad T=-t\sum_\sigma\big(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\big),$$

$$\hat W=\sum_{i}\hat n_{i\uparrow}\hat n_{i\downarrow},\qquad \hat\rho=\tfrac12(\hat n_1-\hat n_2),$$

and $t>0$. The last term is the external potential $v_1=-\Delta v/2$, $v_2=+\Delta v/2$. Since $n_1+n_2=2$, the density is the single number $\rho=\langle\hat\rho\rangle$, with $n_{1}=1+\rho$, $n_2=1-\rho$ and $|\rho|<1$. With $E$ the ground-state energy, define $F(U,\rho)=E+\Delta v\,\rho$, where $\Delta v$ is the potential that yields $\rho$. The Kohn–Sham state $|0\rangle$ is the ground state at $U=0$ with density $\rho$; $T_s=\langle0|T|0\rangle$, $E_{Hx}=U\langle0|\hat W|0\rangle$ and $E_c=F-T_s-E_{Hx}$. Give energies in units of $t$.

**(a)** Reduce the problem to a $3\times3$ matrix. Show that $\rho$ fixes $\Delta v$ uniquely for real $U$, that $\partial F/\partial\rho=\Delta v$, and that $F$ has a power series in $U$ at fixed $\rho$.

**(b)** Solve the Kohn–Sham problem and find the matrix elements of $\hat W$ and $\hat\rho$ between its singlets.

**(c)** Find $E_c$ to order $U^2$ at fixed $\rho$, and state how the second-order energy at fixed $\Delta v$ differs. Find the $U^3$ term as a measure of the error.

**(d)** Evaluate (c) for $\rho=0.5$ at $U=t$ and $U=2t$ and compare with the exact $E_c$.

**(e)** For $\rho=0$ find $E_c(U)$ in closed form, its power series, and the radius of convergence.

**(f)** Locate and characterise the singularities that set this radius.

**(g)** Describe the partial sums at $U=2t$, $4t$ and $5t$.

## Model answers

### (a) Reduction and the density–potential map

$H$ does not act on spin, so a two-electron state is a spatial function $\psi(i,j)$ times a spin function. On $\psi$ the Hamiltonian is $h\otimes1+1\otimes h+U\delta_{ij}$, with $h_{11}=-\Delta v/2$, $h_{22}=+\Delta v/2$, $h_{12}=h_{21}=-t$. Write $|ij\rangle$ for the first electron on site $i$ and the second on site $j$.

Triplets have the antisymmetric function $(|12\rangle-|21\rangle)/\sqrt2$. Hopping turns both $|12\rangle$ and $|21\rangle$ into $-t(|11\rangle+|22\rangle)$, and these cancel; the potential gives $v_1+v_2=0$ and $\hat W$ gives 0. The triplet energy is 0.

Singlets have symmetric functions: $|L\rangle=|11\rangle$, $|C\rangle=(|12\rangle+|21\rangle)/\sqrt2$, $|R\rangle=|22\rangle$. Now the two hopping terms add, $T|C\rangle=-\sqrt2\,t(|L\rangle+|R\rangle)$. In this basis $\hat W=\mathrm{diag}(1,0,1)$, $\hat\rho=\mathrm{diag}(1,0,-1)$ and

$$H=\begin{pmatrix}U-\Delta v&-\sqrt2t&0\\-\sqrt2t&0&-\sqrt2t\\0&-\sqrt2t&U+\Delta v\end{pmatrix}.$$

The state $|C\rangle$ has expectation value 0 and is not an eigenstate, so by the variational principle the lowest singlet lies strictly below 0: the ground state is a singlet. If an eigenvector had $c_L=0$, the first row would give $c_C=0$ and the second $c_R=0$. Two independent eigenvectors of one eigenvalue could be combined to make $c_L=0$, so every singlet level is nondegenerate.

Change $\Delta v$ by $\delta$. With exact singlets $|k\rangle$ and ground state $|g\rangle$, perturbation theory in $-\delta\hat\rho$ gives $E(\Delta v+\delta)=E-\delta\rho-\delta^2\sum_{k\ne g}|\langle k|\hat\rho|g\rangle|^2/(E_k-E_g)+\dots$, hence

$$\frac{\partial E}{\partial\Delta v}=-\rho,\qquad \chi=\frac{\partial\rho}{\partial\Delta v}=2\sum_{k\neq g}\frac{|\langle k|\hat\rho|g\rangle|^2}{E_k-E_g}.$$

The response $\chi$ could vanish only if $|g\rangle$ were an eigenvector of $\hat\rho$, that is one of $L,C,R$, and none of these is an eigenvector of $H$. So $\chi>0$. As $\Delta v\to\pm\infty$ the ground state tends to $L$ or $R$ and $\rho\to\pm1$. Each $|\rho|<1$ is therefore reached by exactly one $\Delta v$. Differentiating the definition of $F$ at fixed $U$,

$$\frac{\partial F}{\partial\rho}=-\rho\,\frac{\partial\Delta v}{\partial\rho}+\rho\,\frac{\partial\Delta v}{\partial\rho}+\Delta v=\Delta v .$$

$E$ is a simple root of a polynomial whose coefficients are polynomials in $U$ and $\Delta v$, so by the implicit function theorem it is analytic in both near any real point, and so is $\rho=-\partial E/\partial\Delta v$. Because $\chi\ne0$, the same theorem makes $\Delta v(U)$ at fixed $\rho$ analytic near $U=0$. Then $F=E+\Delta v\rho$ has a power series in $U$ with a nonzero radius.

### (b) Kohn–Sham system

At $U=0$ call the potential $\Delta v_s$. The matrix $h$ has trace 0 and determinant $-\Delta v_s^2/4-t^2$, so its eigenvalues are $\mp\omega/2$ with $\omega=\sqrt{\Delta v_s^2+4t^2}$. The two rows of the eigenvalue equation for the lower orbital $\phi=(a,b)$ are $tb=(\omega-\Delta v_s)a/2$ and $ta=(\omega+\Delta v_s)b/2$, so $a,b$ may both be taken positive. Multiplying the first by $a$ and the second by $b$ and equating gives $a^2/b^2=(\omega+\Delta v_s)/(\omega-\Delta v_s)$. With $a^2+b^2=1$ this means $a^2-b^2=\Delta v_s/\omega$. Double occupation of $\phi$ gives $n_1=2a^2$, $n_2=2b^2$, so $\rho=a^2-b^2$ and

$$a^2=\frac{1+\rho}2,\quad b^2=\frac{1-\rho}2,\quad ab=\tfrac12\sqrt{1-\rho^2},\quad \Delta v_s=\rho\,\omega .$$

Inserting the last relation in $\omega^2=\Delta v_s^2+4t^2$, and using the hopping energy $-2t\,ab$ per electron,

$$\omega=\frac{2t}{\sqrt{1-\rho^2}},\qquad T_s=-4t\,ab=-2t\sqrt{1-\rho^2}.$$

The upper orbital is $\phi'=(b,-a)$. The singlets are $|0\rangle=\phi\phi$, $|S\rangle=(\phi\phi'+\phi'\phi)/\sqrt2$ and $|D\rangle=\phi'\phi'$, with excitation energies $0,\omega,2\omega$. Their components are $c_L=\psi(1,1)$, $c_C=\sqrt2\,\psi(1,2)$, $c_R=\psi(2,2)$:

$$|0\rangle=(a^2,\sqrt2ab,b^2),\quad |S\rangle=(\sqrt2ab,\,b^2-a^2,\,-\sqrt2ab),\quad |D\rangle=(b^2,-\sqrt2ab,a^2).$$

$\hat W$ adds the products of the $L$ and $R$ components and $\hat\rho$ subtracts them:

$$\langle0|\hat W|0\rangle=\langle D|\hat W|D\rangle=a^4+b^4=\tfrac12(1+\rho^2),$$
$$\langle S|\hat W|0\rangle=\sqrt2ab(a^2-b^2)=\sqrt2ab\,\rho,\qquad K\equiv\langle D|\hat W|0\rangle=2a^2b^2=\tfrac12(1-\rho^2),$$
$$\langle0|\hat\rho|0\rangle=a^4-b^4=\rho,\quad\langle D|\hat\rho|D\rangle=-\rho,\quad\langle S|\hat\rho|0\rangle=\sqrt2ab,\quad\langle D|\hat\rho|0\rangle=0 .$$

Thus $E_{Hx}=U(1+\rho^2)/2$.

### (c) Expansion at fixed density

The potential must change with $U$ to hold $\rho$ fixed. By (a), $\Delta v=\Delta v_s+Ud_1+U^2d_2+\dots$, so

$$H=H_s+UV_1+U^2V_2+\dots,\qquad V_1=\hat W-d_1\hat\rho,\qquad V_k=-d_k\hat\rho\ \ (k\ge2).$$

Expand $\psi=|0\rangle+U\psi_1+U^2\psi_2+\dots$ with $\langle0|\psi_n\rangle=0$, and $E=E_0+UE_1+\dots$. Equal powers of $U$ in the Schrödinger equation give

$$(H_s-E_0)\psi_1=-(V_1-E_1)|0\rangle,\qquad (H_s-E_0)\psi_2=-(V_1-E_1)\psi_1-(V_2-E_2)|0\rangle ,$$

and projection on $\langle0|$ at order $n$ gives $E_n=\sum_{k=1}^n\langle0|V_k|\psi_{n-k}\rangle$ with $\psi_0=|0\rangle$. The $k=n$ term contains $-d_n\langle0|\hat\rho|0\rangle=-d_n\rho$, which cancels the term $+d_n\rho$ from $\Delta v\rho$ in $F$. The coefficients of $F$ are therefore

$$F_1=\langle0|\hat W|0\rangle,\qquad F_2=\langle0|V_1|\psi_1\rangle,\qquad F_3=\langle0|V_1|\psi_2\rangle+\langle0|V_2|\psi_1\rangle ,$$

and $F_0=E_0+\Delta v_s\rho=T_s$. Since $UF_1=E_{Hx}$, the correlation energy starts at $U^2$.

Projecting the first-order equation on $S$ and $D$,

$$\psi_1=-\frac{\langle S|V_1|0\rangle}{\omega}|S\rangle-\frac{\langle D|V_1|0\rangle}{2\omega}|D\rangle .$$

The norm of $\psi$ changes only at order $U^2$, so the first-order density change is $2U\langle0|\hat\rho|\psi_1\rangle$. Only $S$ contributes, because $\langle D|\hat\rho|0\rangle=0$, and $\langle S|\hat\rho|0\rangle\ne0$. A fixed density requires

$$\langle S|V_1|0\rangle=\sqrt2ab\,(\rho-d_1)=0,\qquad d_1=\rho .$$

This agrees with $\partial F/\partial\rho=\Delta v$ at first order, $\partial E_{Hx}/\partial\rho=U\rho$. The single excitation is removed, $\langle D|V_1|0\rangle=K$, and $\psi_1=-K|D\rangle/(2\omega)$. Then

$$F_2=-\frac{K^2}{2\omega}=-\frac{(1-\rho^2)^2}{4}\cdot\frac{\sqrt{1-\rho^2}}{4t},\qquad E_c^{(2)}=-\frac{U^2}{16t}\,(1-\rho^2)^{5/2}.$$

This is Görling–Levy perturbation theory for the dimer. The result is negative, even in $\rho$, and largest in size at $\rho=0$. It vanishes as $|\rho|\to1$: two powers of $1-\rho^2$ come from $K^2$ and half a power from the diverging gap. Its derivative gives the next shift of the potential, $d_2=\partial F_2/\partial\rho=5\rho(1-\rho^2)^{3/2}/(16t)$.

At fixed $\Delta v=\Delta v_s$ the perturbation is $U\hat W$ alone. The single excitation survives and the second-order energy is

$$-U^2\left[\frac{K^2}{2\omega}+\frac{2a^2b^2\rho^2}{\omega}\right].$$

The extra term accompanies a first-order change of density. It belongs to the expansion of $E$ at fixed potential and is no part of $E_c$ at the density $\rho$. The two second-order coefficients coincide only at $\rho=0$.

For third order, use $\langle0|\psi_2\rangle=0$, then the adjoint of the first-order equation, then the second-order equation with $\langle\psi_1|0\rangle=0$:

$$\langle0|V_1|\psi_2\rangle=\langle0|(V_1-E_1)|\psi_2\rangle=-\langle\psi_1|(H_s-E_0)|\psi_2\rangle=\langle\psi_1|(V_1-E_1)|\psi_1\rangle+\langle\psi_1|V_2|0\rangle .$$

The terms in $V_2$ are proportional to $\langle D|\hat\rho|0\rangle=0$. The $\hat W$ parts of $\langle D|V_1|D\rangle$ and $E_1=\langle0|V_1|0\rangle$ are equal, so their difference is $-d_1(-\rho-\rho)=2\rho^2$. With $(2\omega)^2=16t^2/(1-\rho^2)$,

$$F_3=2\rho^2\,\frac{K^2}{(2\omega)^2}=2\rho^2\,\frac{(1-\rho^2)^2}{4}\,\frac{1-\rho^2}{16t^2}=\frac{\rho^2(1-\rho^2)^3}{32t^2}.$$

Hence

$$E_c=-\frac{U^2(1-\rho^2)^{5/2}}{16t}\left[1-\frac{U}{2t}\rho^2\sqrt{1-\rho^2}\right]+O(U^4).$$

For $U>0$ and $\rho\ne0$ the second-order term overestimates $|E_c|$ at leading order, by a relative amount linear in $U/t$.

### (d) Numbers for $\rho=0.5$

Here $n_1=1.5$, $n_2=0.5$, $a^2=0.75$, $b^2=0.25$. Then $\omega=2t/\sqrt{0.75}=2.309401\,t$, $\Delta v_s=0.5\,\omega=1.154701\,t$, $T_s=-2t\sqrt{0.75}=-1.732051\,t$, $E_{Hx}=0.625\,U$ and $K=2(0.75)(0.25)=0.375$. The coefficients are

$$F_2=-\frac{0.375^2}{2(2.309401\,t)}=-\frac{0.030446}{t},\qquad F_3=0.5\,\frac{0.375^2}{(2\times2.309401\,t)^2}=\frac{0.003296}{t^2}.$$

At fixed potential, $\langle S|\hat W|0\rangle=0.306186$ adds $-0.306186^2/(2.309401\,t)=-0.040595/t$, for a total of $-0.071041/t$. At this density the single-excitation term is larger than $F_2$ itself.

The exact values follow from diagonalising the $3\times3$ matrix numerically and adjusting $\Delta v$ by root finding until $c_L^2-c_R^2=0.5$. At $U=t$ this gives $\Delta v=1.752571\,t$ and $F=-1.133922\,t$, so

$$E_c=(-1.133922+1.732051-0.625)\,t=-0.026871\,t .$$

Second order gives $-0.030446\,t$, too large in magnitude by 13.3 % of the exact $E_c$. Adding the cubic term gives $(-0.030446+0.003296)\,t=-0.027150\,t$, too large by 1.0 %. The cubic term thus accounts for most of the second-order error.

At $U=2t$, $\Delta v=2.512016\,t$ and $F=-0.575277\,t$, so $E_c=(-0.575277+1.732051-2\times0.625)\,t=-0.093226\,t$. Second order gives $4F_2t^2=-0.121785\,t$, an excess of 30.6 % of the exact value; adding $8F_3t^3$ gives $-0.095418\,t$, an excess of about 2.4 %.

### (e) Symmetric dimer: closed form, series, radius

At $\Delta v=0$ the exchange of the two sites is a symmetry that reverses $\hat\rho$. The nondegenerate ground state is even or odd under it, so $\rho=0$. By the uniqueness in (a), $\Delta v=0$ is the potential for $\rho=0$ at every real $U$, and $F=E$.

The odd singlet $(L-R)/\sqrt2$ decouples with energy $U$. In the even basis $(L+R)/\sqrt2$, $C$ the coupling is $2(-\sqrt2t)/\sqrt2=-2t$:

$$H_{\rm even}=\begin{pmatrix}U&-2t\\-2t&0\end{pmatrix},\qquad E^2-UE-4t^2=0,\qquad E_\mp=\tfrac12\Big[U\mp\sqrt{U^2+16t^2}\Big].$$

Putting $E=U$ in the quadratic $(E-E_-)(E-E_+)$ gives $(U-E_-)(U-E_+)=-4t^2<0$. For real $U$ the odd level lies between $E_-$ and $E_+$, so $E_-$ is the ground state. With $T_s=-2t$ and $E_{Hx}=U/2$,

$$E_c=E_-+2t-\frac U2=2t\left[1-\sqrt{1+\Big(\frac{U}{4t}\Big)^2}\,\right].$$

The binomial series gives

$$E_c=\sum_{k\ge1}c_{2k}U^{2k},\qquad c_{2k}=-\frac{2t}{(4t)^{2k}}\binom{1/2}{k}.$$

With $\binom{1/2}{1}=\frac12$, $\binom{1/2}{2}=-\frac18$, $\binom{1/2}{3}=\frac1{16}$,

$$E_c=-\frac{U^2}{16t}+\frac{U^4}{1024t^3}-\frac{U^6}{32768t^5}+\dots$$

The first term and the absence of a cubic term agree with (c) at $\rho=0$. The relative error of second order is $U^2/(64t^2)$ at leading order, quadratic in $U$ where it was linear for $\rho\neq0$.

From $\binom{1/2}{k+1}=\binom{1/2}{k}\,(\tfrac12-k)/(k+1)$,

$$r_k\equiv\left|\frac{c_{2k}}{c_{2k+2}}\right|=16t^2\,\frac{k+1}{k-\frac12}\;\longrightarrow\;16t^2 .$$

By the ratio test in the variable $U^2$ the series converges for $|U|<4t$ and diverges for $|U|>4t$. The radius of convergence is $4t$.

The ratio approaches its limit slowly: $\sqrt{r_k}=8t$, $4.30422\,t$, $4.03004\,t$ for $k=1,10,100$. Since $k(k+1)=(k-\frac12)(k+\frac32)+\frac34$, one has $kr_k=16t^2[k+\frac32+\frac34/(k-\frac12)]$. The difference of consecutive values removes the $1/k$ term of $r_k$, and $\sqrt{100\,r_{100}-99\,r_{99}}=3.99985\,t$.

### (f) The branch points

On the real axis $U^2+16t^2\ge16t^2$, so $E_c$ is analytic at every real $U$, including $U=4t$. The radius is set off the axis. A root of the characteristic polynomial can be singular only where it meets another root, that is at a zero of the discriminant, the product of squared root differences:

$$(E_+-E_-)^2\,\big[(U-E_-)(U-E_+)\big]^2=(U^2+16t^2)\,16t^4 .$$

The odd level never meets $E_\mp$, even for complex $U$, and the only zeros are $U=\pm4it$. For $|U|<4t$ the real part of $1+(U/4t)^2$ is positive, so the principal square root is analytic in the disc and the radius is at least $4t$. The derivative $dE_c/dU=-U/\big[8t\sqrt{1+(U/4t)^2}\big]$ diverges as $U\to4it$ along the imaginary axis, whereas a series with a larger radius would have a bounded derivative there. The radius is exactly $4t$, as in (e).

At $U=4it$ both even levels equal $2it$, and

$$H_{\rm even}-2it=2t\begin{pmatrix}i&-1\\-1&-i\end{pmatrix}.$$

The second row is $i$ times the first, so the rank is 1. The double eigenvalue has the single eigenvector $(1,i)$: the matrix, which is not Hermitian at complex $U$, is defective. Such a point is called an exceptional point. Near it, with $U=4it+\delta$,

$$E_+-E_-=\sqrt{(U-4it)(U+4it)}=\sqrt{\delta\,(8it+\delta)},\qquad |E_+-E_-|\approx\sqrt{8t|\delta|}\quad(|\delta|\ll 8t),$$

which is $0.2828\,t$ at $\delta=0.01\,t$ and $0.02828\,t$ at $\delta=0.0001\,t$. On a circle $\delta=re^{i\theta}$ with $r<8t$ the factor $8it+\delta$ does not wind round zero, while $\delta^{1/2}$ changes sign after one turn, so $E_-$ and $E_+$ are exchanged. At $U=3it$, reached from $U=0$ along the imaginary axis, $E_\mp=[3i\mp\sqrt{16-9}\,]t/2=(\mp1.32288+1.5i)\,t$. One turn on the circle of radius $t$ about $4it$ carries $E_-$ into $(+1.32288+1.5i)\,t$. A loop inside $|U|<4t$ encloses no branch point and returns $E_-$ to itself.

The physical content is clearest in the Kohn–Sham basis. At $\rho=0$ the even states are $|0\rangle$ and $|D\rangle$, with energies $\mp2t$, a common shift $U/2$ and coupling $UK=U/2$. The levels $U/2\mp\sqrt{4t^2+U^2/4}$ coalesce when the coupling equals $\pm i$ times half the gap $2\omega=4t$. The ground state is the analytic continuation of the doubly excited state, and the radius is the double-excitation energy divided by $2K=1$.

This value has been derived for $\rho=0$. For $\rho\ne0$ the potential $\Delta v(U)$ moves with $U$ and all three singlets are coupled, yet the points $\pm4it$ can survive. The characteristic equation is $(E-U)(E^2-UE-4t^2)=E\,\Delta v^2$. Near $U=4it+\delta$, $E=2it+\epsilon$ and small $\Delta v$ it reduces to $\epsilon^2+\Delta v^2\simeq2it\,\delta$. Then $\rho=-\partial E/\partial\Delta v=\Delta v/\epsilon$, so at fixed $\rho$ one has $(1+\rho^2)\,\epsilon^2\simeq2it\,\delta$: a square-root branch point at the same place, with $\Delta v\to0$ there. This local argument does not say whether the point lies on the branch continued from $U=0$: followed numerically up the imaginary axis, the ground state reaches it for $\rho=0.1$, $0.3$ and $0.5$, but not for $\rho=0.8$. The argument of (a) for analyticity also fails at any complex $U$ where the continued $\chi$ vanishes. At $\rho=0$ the response is $\chi=-E_-^3/[2t^2(E_-^2+4t^2)]$, which has no zero at finite $U$, so for small enough $|\rho|$ such points lie outside $|U|=4t$ and the radius stays $4t$. Numerically, the nearest one is at $|U|\approx7.2\,t$ for $\rho=0.05$ and $5.1\,t$ for $\rho=0.1$. It has moved inside by $\rho=0.2$ and then sets the radius: about $3.68\,t$ at $\rho=0.2$, $2.65\,t$ at $\rho=0.5$ (so both values of $U$ in (d) lie within it), and $4.10\,t$ at $\rho=0.9$. The two-level result alone therefore does not determine the radius.

### (g) Partial sums

Put $\beta_k=|\binom{1/2}{k}|$. The expression $(2k)!/[4^k(k!)^2(2k-1)]$ equals $\frac12$ at $k=1$, and its ratio of successive values is

$$\frac{(2k+2)(2k+1)}{4(k+1)^2}\cdot\frac{2k-1}{2k+1}=\frac{k-\frac12}{k+1},$$

so it equals $\beta_k$. Stirling's formula gives $(2k)!\simeq\sqrt{4\pi k}\,(2k/e)^{2k}$ and $(k!)^2\simeq2\pi k\,(k/e)^{2k}$, whose ratio is $4^k/\sqrt{\pi k}$. The size of the $k$-th term at large $k$ is then

$$|c_{2k}U^{2k}|=2t\beta_k\left|\frac{U}{4t}\right|^{2k}\simeq\frac{t}{\sqrt\pi\,k^{3/2}}\left|\frac{U}{4t}\right|^{2k}.$$

On the circle $|U|=4t$ the terms fall as $k^{-3/2}$, so the series converges absolutely there. At $k=100$, $2t\beta_kk^{3/2}=0.56632\,t$, against the limit $t/\sqrt\pi=0.56419\,t$. For real $U$ the sign of the $k$-th term is $(-1)^k$. For $0<U\le4t$ the terms also decrease steadily to zero, so the error of a partial sum is smaller than the first omitted term and has the sign of the last term kept.

The closed form gives $E_c=-0.236068\,t$, $-0.828427\,t$ and $-1.201562\,t$ at $U=2t$, $4t$, $5t$. The table lists the partial sum through $U^N$ minus the exact $E_c$, in units of $t$.

| $N$ | $U=2t$ | $U=4t$ | $U=5t$ |
|---|---|---|---|
| 2 | $-1.39\times10^{-2}$ | $-0.172$ | $-0.361$ |
| 4 | $+1.69\times10^{-3}$ | $+0.0784$ | $+0.249$ |
| 10 | $-8.38\times10^{-6}$ | $-0.0231$ | $-0.271$ |
| 20 | $+3.13\times10^{-9}$ | $+0.00856$ | $+0.921$ |
| 40 | $+1\times10^{-15}$ | $+0.00309$ | $+28.6$ |

As a sample, at $U=4t$ the sum through $U^4$ is $(-16/16+256/1024)\,t=-0.75\,t$, and $-0.75+0.828427=+0.0784$.

At $U=2t$ successive terms shrink by a factor tending to $(2/4)^2$ and convergence is geometric. At $U=4t$ it is algebraic, and doubling $N$ from 20 to 40 lowers the error only from $0.00856\,t$ to $0.00309\,t$. At $U=5t$ the ratio of term $k+1$ to term $k$ is $\frac{25}{16}(k-\frac12)/(k+1)$. This is below 1 when $9k<28.5$, that is for $k\le3$, so the terms shrink through $U^8$ and grow afterwards. The error accordingly falls from $N=2$ to $N=4$, is larger again at $N=10$, and then grows without bound.

Beyond the radius the natural variable is $t/U$. For real $U>4t$, writing the root as $(U/2)\sqrt{1+16t^2/U^2}$ gives $E_c=2t-U/2-4t^2/U+\dots$, a binomial series in $16t^2/U^2$ that converges for $|U|>4t$ and is limited by the same two branch points. The exact $E_c$ becomes linear in $U$ and cancels the growth of $E_{Hx}=U/2$, leaving $E_{Hx}+E_c\to2t=-T_s$, while the second-order term keeps growing as $U^2$.

Numerical values quoted here were computed with a short program.
